# Spin Susceptibility of the Free-Electron Gas and the RKKY Interaction: a program that tests the result

```python
"""
Static spin susceptibility of a 3D free-electron gas and the RKKY coupling.
Hartree atomic units, zero temperature, electron energy k^2/2.
Perturbation: -integral h(r).s(r), s = electron spin density (spin 1/2 included).
Claims under test:
  chi(q) = kF/(4 pi^2) * L(q/(2 kF)),
  L(x)   = 1/2 + (1-x^2)/(4x) * ln|(1+x)/(1-x)|,
  chi(R) = kF^4/(2 pi^3) * (sin y - y cos y)/y^4,  y = 2 kF R,
  pair energy to second order in Jc = -Jc^2 chi(R) S1.S2
    for contact coupling -Jc S_i.s(R_i).
At large R: chi(R) -> -kF cos(2 kF R)/(16 pi^3 R^3).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

pi = np.pi
kF = 0.7          # Fermi wavenumber, 1/a0
Jc = 2.0          # contact exchange coupling, hartree a0^3
S = 1.0           # length of each local spin, dimensionless
mu = kF**2 / 2
chi0 = kF / (4 * pi**2)
hartree_meV = const.physical_constants["Hartree energy in eV"][0] * 1e3
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9


def lindhard(x):
    return 0.5 + (1 - x*x) / (4*x) * np.log(abs((1 + x) / (1 - x)))


def x_lindhard(x):
    """x L(x), with its large-x series where the closed form cancels."""
    if x == 0:
        return 0.0
    if x == 1:
        return 0.5
    if x > 10:
        return sum(x**(1 - 2*n) / (4*n*n - 1) for n in range(1, 9))
    return x * lindhard(x)


def chi_R(R):
    y = 2 * kF * R
    return kF**4 / (2 * pi**3) * (np.sin(y) - y*np.cos(y)) / y**4


def chi_asymptotic(R):
    return -kF * np.cos(2*kF*R) / (16 * pi**3 * R**3)


# --- chi(q) from the Pauli-blocked sum over states, sliced along q ---
def chi_q_definition(q):
    def slice_term(kz):
        area = pi * min(kF**2 - kz**2, q * (2*kz + q))
        return area / (q * (kz + q/2))
    low = max(-kF, -q/2)
    edges = [low, kF]
    if low < kF - q < kF:
        edges = [low, kF - q, kF]
    total = sum(quad(slice_term, a, b, epsabs=1e-12, epsrel=1e-12,
                     limit=500)[0] for a, b in zip(edges[:-1], edges[1:]))
    polarization_per_spin = 2 * total / (2*pi)**3
    return polarization_per_spin / 2


error_L = 0.0
for x in (0.05, 0.4, 0.8, 0.99, 1.01, 1.5, 4.0):
    error_L = max(error_L,
                  abs(chi_q_definition(2*kF*x) / chi0 - lindhard(x)))
assert error_L < 1e-7


# --- chi(q) from diagonalization in a periodic spin field h0 cos(qz) ---
def grand_potential(q, h0, points=4000):
    kz = (np.arange(points) + 0.5) / points * q - q/2
    m = np.arange(-5, 6)
    H = np.zeros((points, m.size, m.size))
    H[:, np.arange(m.size), np.arange(m.size)] = (kz[:, None] + m*q)**2 / 2
    for i in range(m.size - 1):
        H[:, i, i+1] = H[:, i+1, i] = h0 / 4
    E = np.linalg.eigvalsh(H)
    filled = np.maximum(mu - E, 0)**2 / (4*pi)
    return -2 * filled.sum() * (q / points) / (2*pi)   # both spins


h0 = 0.01
band_ratios = []
for x in (0.4, 0.75, 1.3):
    q = 2 * kF * x
    shift = grand_potential(q, h0) - grand_potential(q, 0.0)
    chi_band = -4 * shift / h0**2
    band_ratios.append(chi_band / (chi0 * lindhard(x)))
assert max(abs(r - 1) for r in band_ratios) < 5e-3


# --- logarithmic slope at q = 2 kF, from the state sum ---
def slope(x, step):
    return (chi_q_definition(2*kF*(x + step))
            - chi_q_definition(2*kF*(x - step))) / (2 * step * chi0)


slope_far = slope(1 + 1e-3, 1e-4)
slope_near = slope(1 + 1e-5, 1e-6)
assert abs((slope_far - slope_near) - 0.5*np.log(100)) < 0.02


# --- real-space law from a numerical sine transform ---
def sine_transform(y):
    inner = quad(lambda x: x_lindhard(x) * np.sin(x*y), 0, 2, points=[1],
                 epsabs=1e-11, limit=500)[0]
    tail = quad(x_lindhard, 2, np.inf, weight="sin", wvar=y,
                epsabs=1e-9, limlst=200)[0]
    return inner + tail


error_transform = 0.0
for y in (0.8, 3.0, 7.0, 15.0, 40.0):
    R = y / (2*kF)
    numeric = chi0 * (2*kF)**3 * sine_transform(y) / (2 * pi**2 * y)
    size = kF**4 / (2*pi**3) * np.sqrt(1 + y*y) / y**4
    phase_form = -size * np.cos(y + np.arctan(1/y))
    error_transform = max(error_transform, abs(numeric - chi_R(R)) / size,
                          abs(numeric - phase_form) / size)
assert error_transform < 1e-4

# Sign changes and envelope exponent from the numerical transform.
zeros = []
for a, b in ((4.0, 5.0), (7.2, 8.2), (10.4, 11.4)):
    root = brentq(sine_transform, a, b, xtol=1e-8)
    assert abs(root - brentq(lambda y: np.sin(y) - y*np.cos(y), a, b)) < 1e-4
    zeros.append(root)
y1, y2 = 10*pi, 20*pi
exponent = np.log((sine_transform(y2) / y2)
                  / (sine_transform(y1) / y1)) / np.log(y2 / y1)
assert abs(exponent + 3) < 1e-3

# A smooth window around q = 2 kF must carry the long-distance signal.
y_window = 60.0
window_part = quad(lambda x: np.exp(-((x - 1)/0.4)**4) * x_lindhard(x)
                   * np.sin(x*y_window), 0, 2.2, points=[1],
                   epsabs=1e-11, limit=500)[0]
full_signal = (pi/2) * (np.sin(y_window)
                        - y_window*np.cos(y_window)) / y_window**3
window_ratio = window_part / full_signal
assert abs(window_ratio - 1) < 5e-3


# --- spin density around a small, weak well, exact s-wave scattering ---
# The well's h times volume is about 5e-4 hartree a0^3, far below Jc S = 2.
def well_spin_density(R, h=1.0, b=0.05):
    result = 0.0
    for spin in (1, -1):
        U = -spin * h / 2

        def change(k):
            K = np.sqrt(complex(k*k - 2*U))
            delta = np.arctan((k * np.tan(K*b) / K).real) - k*b
            return np.sin(delta) * np.sin(2*k*R + delta)
        density = quad(change, 0, kF, epsabs=1e-14,
                       epsrel=1e-9, limit=200)[0] / (2 * pi**2 * R**2)
        result += spin * density / 2
    return result / (h * 4*pi*b**3 / 3)


well_ratios = []
for R in (2.0, 5.0, 9.0):
    well_ratios.append(well_spin_density(R) / chi_R(R))
assert max(abs(r - 1) for r in well_ratios) < 1e-2


# --- pair energy from multiple scattering by two point scatterers ---
def pair_coupling_scattering(R, length):
    """(E_antiparallel - E_parallel)/2; length = scattering length."""
    def energy(a1, a2):
        def integrand(k):
            f1f2 = a1*a2 / ((1 + 1j*k*a1) * (1 + 1j*k*a2))
            return k * np.log(1 - f1f2*np.exp(2j*k*R)/R**2).imag / pi
        return quad(integrand, 0, kF, epsabs=1e-15, epsrel=1e-10,
                    limit=200)[0]
    parallel = energy(-length, -length) + energy(length, length)
    antiparallel = 2 * energy(length, -length)
    return (antiparallel - parallel) / 2


for R in (2.0, 5.0, 9.0):
    weak = 0.005
    JS = 4 * pi * weak
    assert abs(pair_coupling_scattering(R, weak)
               / (JS**2 * chi_R(R)) - 1) < 5e-3
length_example = Jc * S / (4*pi)
strong_ratio = (pair_coupling_scattering(5.0, length_example)
                / ((Jc*S)**2 * chi_R(5.0)))


# --- moment induced inside a sphere ---
def moment_fraction(R):
    return quad(lambda r: 4*pi*r*r*chi_R(r), 1e-3, R, limit=300)[0] / chi0


for R in (5.0, 30.0):
    y = 2*kF*R
    assert abs(moment_fraction(R) - (1 - np.sin(y)/y)) < 1e-5

# --- worked example ---
print(f"Fermi wavenumber kF = {kF:.3f} 1/a0")
print(f"contact coupling Jc = {Jc:.3f} hartree a0^3; spin S = {S:.1f}")
print(f"electron density = {kF**3/(3*pi**2):.6f} a0^-3")
print(f"Fermi energy = {mu:.4f} hartree")
print(f"uniform susceptibility chi0 = {chi0:.6f} 1/(hartree a0^3)")
for x in (0.4, 0.8, 0.99, 1.01, 1.5, 4.0):
    print(f"L at q/(2kF) = {x:.2f}: {chi_q_definition(2*kF*x)/chi0:.6f}")
print(f"largest error of L against state sum = {error_L:.1e}")
for x, ratio in zip((0.4, 0.75, 1.3), band_ratios):
    print(f"diagonalization/formula at q/(2kF) = {x:.2f}: {ratio:.5f}")
print(f"finite-difference slope of L at x = 1 + 1e-3: {slope_far:.4f}")
print(f"finite-difference slope of L at x = 1 + 1e-5: {slope_near:.4f}")
print(f"largest transform error / envelope = {error_transform:.1e}")
print(f"envelope exponent from transform = {exponent:.5f}")
print(f"window signal / full signal at y = 60: {window_ratio:.5f}")
for R, ratio in zip((2.0, 5.0, 9.0), well_ratios):
    print(f"weak-well scattering/formula at R = {R:.0f} a0: {ratio:.5f}")
print(f"asymptotic period pi/kF = {pi/kF:.4f} a0 = {pi/kF*bohr_nm:.4f} nm")
for i, y in enumerate(zeros, 1):
    print(f"sign change {i}: y = {y:.4f}, R = {y/(2*kF):.4f} a0")
print("R (a0) | y | Jc^2 chi(R) (microhartree) | asymptotic (microhartree)")
for R in (2.0, 3.0, 5.0, 7.0, 9.0, 20.0, 50.0):
    print(f"{R:5.1f} | {2*kF*R:6.2f} | {Jc**2*chi_R(R)*1e6:12.5f} | "
          f"{Jc**2*chi_asymptotic(R)*1e6:12.5f}")
main = Jc**2 * chi_R(5.0)
print(f"coupling at R = 5 a0 = {main:.5e} hartree = "
      f"{main*hartree_meV:.4f} meV")
print(f"antiparallel minus parallel energy at 5 a0 = "
      f"{2*main*S**2*hartree_meV:.4f} meV")
print(f"nominal scattering length Jc S/(4 pi) = {length_example:.4f} a0")
print(f"point scatterers / second order at 5 a0 = {strong_ratio:.4f}")
for R in (5.0, 30.0):
    print(f"moment fraction inside {R:.0f} a0 = {moment_fraction(R):.5f}")
print("all tests passed")
```

It prints:

```
Fermi wavenumber kF = 0.700 1/a0
contact coupling Jc = 2.000 hartree a0^3; spin S = 1.0
electron density = 0.011584 a0^-3
Fermi energy = 0.2450 hartree
uniform susceptibility chi0 = 0.017731 1/(hartree a0^3)
L at q/(2kF) = 0.40: 0.944831
L at q/(2kF) = 0.80: 0.747188
L at q/(2kF) = 0.99: 0.526600
L at q/(2kF) = 1.01: 0.473615
L at q/(2kF) = 1.50: 0.164700
L at q/(2kF) = 4.00: 0.021101
largest error of L against state sum = 5.6e-16
diagonalization/formula at q/(2kF) = 0.40: 0.99999
diagonalization/formula at q/(2kF) = 0.75: 1.00000
diagonalization/formula at q/(2kF) = 1.30: 1.00003
finite-difference slope of L at x = 1 + 1e-3: -3.2982
finite-difference slope of L at x = 1 + 1e-5: -5.6038
largest transform error / envelope = 2.9e-09
envelope exponent from transform = -3.00000
window signal / full signal at y = 60: 0.99966
weak-well scattering/formula at R = 2 a0: 0.99989
weak-well scattering/formula at R = 5 a0: 0.99986
weak-well scattering/formula at R = 9 a0: 0.99977
asymptotic period pi/kF = 4.4880 a0 = 0.2375 nm
sign change 1: y = 4.4934, R = 3.2096 a0
sign change 2: y = 7.7253, R = 5.5180 a0
sign change 3: y = 10.9041, R = 7.7887 a0
R (a0) | y | Jc^2 chi(R) (microhartree) | asymptotic (microhartree)
  2.0 |   2.80 |    749.14537 |    664.74004
  3.0 |   4.20 |     59.10391 |    102.48301
  5.0 |   7.00 |    -29.80254 |    -34.04031
  7.0 |   9.80 |     14.69469 |     15.31004
  9.0 |  12.60 |     -7.71710 |     -7.73776
 20.0 |  28.00 |      0.68595 |      0.67912
 50.0 |  70.00 |     -0.02810 |     -0.02860
coupling at R = 5 a0 = -2.98025e-05 hartree = -0.8110 meV
antiparallel minus parallel energy at 5 a0 = -1.6219 meV
nominal scattering length Jc S/(4 pi) = 0.1592 a0
point scatterers / second order at 5 a0 = 0.9854
moment fraction inside 5 a0 = 0.90614
moment fraction inside 30 a0 = 1.02182
all tests passed
```
